# The exchange hole and exchange energy of the uniform electron gas: a numerical check

```python
# Exchange hole of the uniform electron gas (Hartree atomic units).
# Result under test, for the plane-wave Slater determinant, spin-unpolarized:
#   n_x(u) = -(9 n/2) [j1(y)/y]^2,  y = kF u,  n = kF^3/(3 pi^2) = 3/(4 pi rs^3)
#   n_x(0) = -n/2,  int n_x d^3u = -1,  eps_x = (1/2) int n_x/u d^3u = -3 kF/(4 pi)
# Symbols: gamma_s = one-particle density matrix of spin s; f = gamma_s/n_s;
# S = j0^2 + j1^2; Q(Y), eps(Y) = hole charge and energy inside y < Y;
# zeta = spin polarization; hole defined by n2(r,r') = n(r) [n(r') + n_x(r,r')].
import itertools
import numpy as np
import sympy as sp
from numpy import pi
from numpy.polynomial.legendre import leggauss
from scipy.special import spherical_jn as jn, sici
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import physical_constants
from pyscf.dft import libxc

EV = physical_constants['Hartree energy in eV'][0]
def show(label, value, unit):
    print(f"{label} = {value:.7g} {unit}")
def gauss(a, b, m):
    x, w = leggauss(m)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2

# ---- hole of an explicit 4-electron determinant on a lattice, random orbitals
rng = np.random.default_rng(1)
M = 6
def orbitals(k):
    a = rng.normal(size=(M, k)) + 1j * rng.normal(size=(M, k))
    return np.linalg.qr(a)[0]
def determinant_test(up, dn):
    z = np.zeros(M)
    so = [np.concatenate([c, z]) for c in up.T] + [np.concatenate([z, c]) for c in dn.T]
    psi = np.zeros((2 * M,) * 4, complex)
    for p in itertools.permutations(range(4)):
        inv = sum(p[i] > p[j] for i in range(4) for j in range(i + 1, 4))
        psi += (-1) ** inv * np.einsum('a,b,c,d->abcd', *[so[i] for i in p])
    prob = abs(psi) ** 2 / 24
    pair = 12 * prob.sum((2, 3)).reshape(2, M, 2, M).sum((0, 2))
    ns = 4 * prob.sum((1, 2, 3)).reshape(2, M)
    nt = ns.sum(0)
    hole_wf = pair / nt[:, None] - nt[None, :]
    hole_dm = -(abs(up @ up.conj().T) ** 2 + abs(dn @ dn.conj().T) ** 2) / nt[:, None]
    assert abs(hole_wf - hole_dm).max() < 1e-12
    assert abs(hole_wf.sum(1) + 1).max() < 1e-12
    assert abs(np.diag(hole_wf) + (ns ** 2).sum(0) / nt).max() < 1e-12
    return np.diag(hole_wf) / nt
c2 = orbitals(2)
assert abs(determinant_test(c2, c2) + 0.5).max() < 1e-12        # closed shell: -n/2
assert abs(determinant_test(orbitals(3), orbitals(1)) + 0.5).max() > 0.05  # polarized: not -n/2

# ---- symbolic identities
y, x = sp.symbols('y x', positive=True)
s, c = sp.symbols('s c')
j0 = sp.sin(y) / y
j1 = sp.sin(y) / y**2 - sp.cos(y) / y
S = j0**2 + j1**2
def is_zero(e):
    e = e.replace(sp.sinc, lambda a: sp.sin(a) / a)
    e = sp.expand(sp.expand_trig(e) * y**6).subs({sp.sin(y): s, sp.cos(y): c})
    return sp.expand(sp.rem(sp.expand(e), c**2 + s**2 - 1, c)) == 0
assert is_zero(3 * sp.integrate(x * sp.sin(x * y), (x, 0, 1)) / y - 3 * j1 / y)
assert is_zero(sp.diff(j0, y) + j1)
assert is_zero(sp.diff(j1, y) - j0 + 2 * j1 / y)
assert is_zero(sp.diff(S, y) + 4 * j1**2 / y)
assert is_zero(sp.diff(y * S, y) - j0**2 + 3 * j1**2)
assert is_zero(sp.diff(sp.Si(2 * y) - sp.sin(y)**2 / y, y) - j0**2)
assert is_zero(S - (1 / y**2 - sp.sin(2 * y) / y**3 + sp.sin(y)**2 / y**4))
assert not is_zero(sp.diff(S, y) + 3 * j1**2 / y)               # the checker can fail
f_ser = sp.series(3 * j1 / y, y, 0, 6).removeO()
f2 = sp.expand(f_ser**2)
coef = [f2.coeff(y, k) for k in (0, 2, 4)]
assert coef == [1, -sp.Rational(1, 5), sp.Rational(3, 175)]
for a in (0.3, 1.0, 2.5):                                       # damped Dirichlet integral
    F = quad(lambda t: np.exp(-a * t) * np.sinc(t / pi), 0, 40 / a, limit=400, epsabs=1e-12)[0]
    assert abs(F - np.arctan(1 / a)) < 1e-9

# ---- model gas
rs, zeta = 2.0, 0.5
n = 3 / (4 * pi * rs**3)
kF = (3 * pi**2 * n) ** (1 / 3)
def hole_formula(u):
    return -4.5 * n * (jn(1, kF * u) / (kF * u)) ** 2
def S_num(Y):
    return jn(0, Y) ** 2 + jn(1, Y) ** 2
def Q_formula(Y):
    return -(2 / pi) * (sici(2 * Y)[0] - np.sin(Y) ** 2 / Y - Y * S_num(Y))
eps_dirac = -3 * kF / (4 * pi)
Cx = 0.75 * (3 / pi) ** (1 / 3)

# density matrix by radial k quadrature (no j1 used)
xk, wk = gauss(0.0, 1.0, 400)
def gamma(ns, u):
    ks = (6 * pi**2 * ns) ** (1 / 3)
    k = ks * xk
    return np.sinc(np.outer(np.atleast_1d(u), k) / pi) @ (k**2 * wk * ks) / (2 * pi**2)
def hole_def(u):
    return -2 * gamma(n / 2, u) ** 2 / n

# full 3D quadrature over the Fermi ball, oblique direction of u
direction = np.array([1.0, 2.0, 2.0]) / 3
kk, kw = gauss(0, kF, 30)
mu, mw = gauss(-1, 1, 30)
ph = 2 * pi * np.arange(40) / 40
K, MU, PH = np.meshgrid(kk, mu, ph, indexing='ij')
W = (kw * kk**2)[:, None, None] * mw[None, :, None] * (2 * pi / 40) / (2 * pi)**3
ST = np.sqrt(1 - MU**2)
kdot = K * (direction[0] * ST * np.cos(PH) + direction[1] * ST * np.sin(PH) + direction[2] * MU)
for u in (0.2, 1.0, rs, 4.0, 7.5):
    g3 = (W * np.exp(1j * kdot * u)).sum()
    assert abs(-2 * abs(g3) ** 2 / n - hole_formula(u)) < 1e-11 * n
ontop = -2 * W.sum() ** 2 * 40**2 / n
assert abs(ontop + n / 2) < 1e-12 * n

# finite periodic box with closed shells at the same density
ugrid = np.linspace(0.2, 6.0, 25) / kF
def box_error(R):
    r = np.arange(-R, R + 1)
    m = np.stack(np.meshgrid(r, r, r, indexing='ij'), -1).reshape(-1, 3)
    m = m[(m**2).sum(1) <= R * R]
    L = (2 * len(m) / n) ** (1 / 3)
    g = np.cos(np.outer(ugrid, 2 * pi / L * (m @ direction))).sum(1) / L**3
    return 2 * len(m), abs(-2 * g**2 / n - hole_formula(ugrid)).max() / n
boxes = [box_error(R) for R in (1, 5, 30)]
assert boxes[2][1] < 2e-3 and boxes[2][1] < 0.1 * boxes[0][1]   # residual: shell granularity

# bounds, node, tail
uu = np.linspace(1e-3, 60, 3000) / kF
hd = hole_def(uu)
assert abs(hd - hole_formula(uu)).max() < 1e-11 * n
assert hd.max() <= 0 and hd.min() >= -n / 2
y_node = kF * brentq(lambda u: gamma(n / 2, u)[0], 3.5 / kF, 5.5 / kF, xtol=1e-14)
assert abs(y_node - brentq(lambda t: np.tan(t) - t, 4.0, 4.6, xtol=1e-14)) < 1e-9
yt, wt = gauss(100 * pi, 101 * pi, 24)
tail = (wt * yt**4 * hole_def(yt / kF)).sum() / (pi * n)
assert abs(tail + 9 / 4) < 1e-3

# real-space integrals of one spin channel: int gamma^2 d^3u, (1/2) int gamma^2/u d^3u
xp, wp = gauss(0.0, 1.0, 16)
def channel(ns, Y):
    ks = (6 * pi**2 * ns) ** (1 / 3)
    panels = int(np.ceil(Y / pi)) + 1
    h = Y / ks / panels
    u = (h * (np.arange(panels)[:, None] + xp)).ravel()
    w = np.tile(h * wp, panels)
    g2 = gamma(ns, u) ** 2
    return np.array([(w * 4 * pi * u**2 * g2).sum(), (w * 2 * pi * u * g2).sum()])
def channel_infinite(ns):
    # at Y = m pi the remainder is a pure power series in 1/m: extrapolate to 1/m = 0
    ms = np.array([20, 40, 80, 160])
    vals = np.array([channel(ns, m * pi) for m in ms])
    return np.polyfit(20.0 / ms, vals, 3)[-1]
inside = {}
for name, Y in (('rs', kF * rs), ('node', y_node), ('Y=50', 50.0)):
    q, e = -2 * channel(n / 2, Y) / n
    assert abs(q - Q_formula(Y)) < 1e-10
    assert abs(e - eps_dirac * (1 - S_num(Y))) < 1e-10
    inside[name] = (Y, q, e)
Y, q, e = inside['Y=50']
assert abs(q + 1 - 3 / (pi * Y)) < 1 / Y**2
assert abs(1 - e / eps_dirac - 1 / Y**2) < 1.1 / Y**3
Q_inf, eps_real = -2 * channel_infinite(n / 2) / n
assert abs(Q_inf + 1) < 1e-7 and abs(eps_real - eps_dirac) < 1e-7
I_charge, I_energy = -Q_inf * pi / 6, -eps_real * kF**2 / (9 * pi * n)
assert abs(I_energy - 0.25) < 1e-7

# momentum-space double integral and libxc
def inner(k):
    return quad(lambda p: k * p * np.log((k + p) / (k - p)), 0, k, epsabs=1e-11, limit=200)[0]
dbl = 2 * quad(inner, 0, kF, epsabs=1e-10)[0]
eps_k = -dbl / (2 * pi**3 * n)
assert abs(eps_k - eps_dirac) < 1e-7
eps_lib = float(libxc.eval_xc('slater,', np.array([n]), spin=0, deriv=1)[0][0])
assert abs(eps_lib - eps_real) < 1e-7 and abs(eps_lib + Cx * n ** (1 / 3)) < 1e-10

# polarized gas
nu, nd = n * (1 + zeta) / 2, n * (1 - zeta) / 2
Qz, ez = -(channel_infinite(nu) + channel_infinite(nd)) / n
ontop_z = -(gamma(nu, 0.0)[0] ** 2 + gamma(nd, 0.0)[0] ** 2) / n
scale = ((1 + zeta) ** (4 / 3) + (1 - zeta) ** (4 / 3)) / 2
ez_lib = float(libxc.eval_xc('slater,', (np.array([nu]), np.array([nd])), spin=1, deriv=1)[0][0])
assert abs(Qz + 1) < 1e-7 and abs(ez - scale * eps_dirac) < 1e-7 and abs(ez - ez_lib) < 1e-7
assert abs(ontop_z + n * (1 + zeta**2) / 2) < 1e-12 * n

show("rs (input)", rs, "bohr")
show("n", n, "bohr^-3")
show("kF", kF, "bohr^-1")
show("kF*rs", kF * rs, "(dimensionless)")
print("series of f^2, coefficients of y^0, y^2, y^4 =", coef, "(dimensionless)")
show("n_x(0), 3D quadrature", ontop, "bohr^-3")
show("n_x(0)/n", ontop / n, "(dimensionless)")
show("j1(kF rs)", jn(1, kF * rs), "(dimensionless)")
show("n_x(u=rs)", hole_formula(rs), "bohr^-3")
show("n_x(u=rs)/n", hole_formula(rs) / n, "(dimensionless)")
show("first node y", y_node, "(dimensionless)")
show("first node u", y_node / kF, "bohr")
show("mean of y^4 n_x/n on [100 pi, 101 pi]", tail, "(dimensionless)")
for N, err in boxes:
    show(f"box N={N}: max|hole error|/n at sampled points on one oblique ray for 0.2<=y<=6", err, "(dimensionless)")
for name, (Y, q, e) in inside.items():
    show(f"inside {name}: Si(2Y)", sici(2 * Y)[0], "(dimensionless)")
    show(f"inside {name}: S(Y)", S_num(Y), "(dimensionless)")
    show(f"inside {name}: charge Q", q, "electrons")
    show(f"inside {name}: energy fraction", e / eps_dirac, "(dimensionless)")
show("3/(pi Y) at Y=50", 3 / (50 * pi), "electrons")
show("1/Y^2 at Y=50", 1 / 50.0**2, "(dimensionless)")
show("sum rule, quadrature", Q_inf, "electrons")
show("int j1^2 dy", I_charge, "(dimensionless)")
show("pi/6", pi / 6, "(dimensionless)")
show("int j1^2/y dy", I_energy, "(dimensionless)")
show("k-space double integral / kF^4", dbl / kF**4, "(dimensionless)")
show("eps_x formula", eps_dirac, "hartree")
show("eps_x real-space quadrature", eps_real, "hartree")
show("eps_x momentum space", eps_k, "hartree")
show("eps_x libxc Slater", eps_lib, "hartree")
show("eps_x formula", eps_dirac * EV, "eV")
show("n*eps_x", n * eps_dirac, "hartree bohr^-3")
show("C_x", Cx, "hartree bohr")
show("-eps_x*rs", -eps_dirac * rs, "hartree bohr")
show("harmonic-mean hole radius -1/(2 eps_x)", -0.5 / eps_dirac, "bohr")
show("zeta (input)", zeta, "(dimensionless)")
show("k_up", (6 * pi**2 * nu) ** (1 / 3), "bohr^-1")
show("k_down", (6 * pi**2 * nd) ** (1 / 3), "bohr^-1")
show("polarized n_x(0)/n", ontop_z / n, "(dimensionless)")
show("polarized sum rule", Qz, "electrons")
show("spin-scaling factor", scale, "(dimensionless)")
show("polarized eps_x quadrature", ez, "hartree")
show("polarized eps_x libxc", ez_lib, "hartree")
show("polarized eps_x", ez * EV, "eV")
print("success")
```

It prints:

```
rs (input) = 2 bohr
n = 0.02984155 bohr^-3
kF = 0.9595791 bohr^-1
kF*rs = 1.919158 (dimensionless)
series of f^2, coefficients of y^0, y^2, y^4 = [1, -1/5, 3/175] (dimensionless)
n_x(0), 3D quadrature = -0.01492078 bohr^-3
n_x(0)/n = -0.5 (dimensionless)
j1(kF rs) = 0.4330658 (dimensionless)
n_x(u=rs) = -0.006837859 bohr^-3
n_x(u=rs)/n = -0.2291388 (dimensionless)
first node y = 4.493409 (dimensionless)
first node u = 4.682688 bohr
mean of y^4 n_x/n on [100 pi, 101 pi] = -2.25 (dimensionless)
box N=14: max|hole error|/n at sampled points on one oblique ray for 0.2<=y<=6 = 0.09607183 (dimensionless)
box N=1030: max|hole error|/n at sampled points on one oblique ray for 0.2<=y<=6 = 0.0008659863 (dimensionless)
box N=226162: max|hole error|/n at sampled points on one oblique ray for 0.2<=y<=6 = 4.006403e-05 (dimensionless)
inside rs: Si(2Y) = 1.787101 (dimensionless)
inside rs: S(Y) = 0.427414 (dimensionless)
inside rs: charge Q = -0.3224362 electrons
inside rs: energy fraction = 0.572586 (dimensionless)
inside node: Si(2Y) = 1.664427 (dimensionless)
inside node: S(Y) = 0.04719045 (dimensionless)
inside node: charge Q = -0.7896219 electrons
inside node: energy fraction = 0.9528096 (dimensionless)
inside Y=50: Si(2Y) = 1.562225 (dimensionless)
inside Y=50: S(Y) = 0.0004040619 (dimensionless)
inside Y=50: charge Q = -0.9808054 electrons
inside Y=50: energy fraction = 0.9995959 (dimensionless)
3/(pi Y) at Y=50 = 0.01909859 electrons
1/Y^2 at Y=50 = 0.0004 (dimensionless)
sum rule, quadrature = -1 electrons
int j1^2 dy = 0.5235988 (dimensionless)
pi/6 = 0.5235988 (dimensionless)
int j1^2/y dy = 0.25 (dimensionless)
k-space double integral / kF^4 = 0.5 (dimensionless)
eps_x formula = -0.2290826 hartree
eps_x real-space quadrature = -0.2290826 hartree
eps_x momentum space = -0.2290826 hartree
eps_x libxc Slater = -0.2290826 hartree
eps_x formula = -6.233656 eV
n*eps_x = -0.006836182 hartree bohr^-3
C_x = 0.7385588 hartree bohr
-eps_x*rs = 0.4581653 hartree bohr
harmonic-mean hole radius -1/(2 eps_x) = 2.182618 bohr
zeta (input) = 0.5 (dimensionless)
k_up = 1.098444 bohr^-1
k_down = 0.7616185 bohr^-1
polarized n_x(0)/n = -0.625 (dimensionless)
polarized sum rule = -1 electrons
spin-scaling factor = 1.056961 (dimensionless)
polarized eps_x quadrature = -0.2421314 hartree
polarized eps_x libxc = -0.2421314 hartree
polarized eps_x = -6.588731 eV
success
```
